Office hours: zero-pressure thermal expansion and the factor V

Lecturer: The attempt we are about to read is wrong. It ends in k = (K₀′ + 1)/2, and we want the line that spoils it. First, the premises. A crystal of molar volume V is under hydrostatic pressure P. Φ(V) is its molar energy at 0 K, zero-point energy included. E is the molar vibrational energy above the zero-point energy, taken at the actual volume and temperature. Vibrations carry all the thermal energy, and every vibrational frequency ω varies as V^(−γ) with one constant γ.

Student: Why does that give a thermal term γE?

Lecturer: Above its zero-point energy, one mode has the free energy k_B T ln[1 − exp(−ħω/k_B T)]. Apply −V ∂/∂V at constant T, and γ times the mode's thermal energy comes out. Summed over the modes:

(1) PV = −V dΦ/dV + γE

Let V₀ be the volume at P = 0 and 0 K, and let y = (V − V₀)/V₀. K₀ and K₀′ are the bulk modulus and its pressure derivative on the 0 K curve at V₀. We want y at P = 0, to second order in E.

WRONG ATTEMPT

Student: At P = 0, equation (1) reads V dΦ/dV = γE. Then:

(W1) dΦ/dV = K₀[y − (K₀′ + 1)y²/2] + terms in y³ and higher
(W2) y is small, so the factor V in front is V₀: V₀ dΦ/dV = γE
(W3) Q y[1 − (K₀′ + 1)y/2] = E, with Q = K₀V₀/γ
(W4) Hence k = (K₀′ + 1)/2 and y = [1 − √(1 − 4kE/Q)]/(2k)

END OF WRONG ATTEMPT

THE SYMPTOM

Student: The algebra from W2 to W4 is consistent. What shows that the answer is wrong?

Lecturer: A test crystal that can be solved without any expansion. Take

Φ = K₀[V − V₀ − V₀ ln(V/V₀)].

Then dΦ/dV = K₀(1 − V₀/V), so the 0 K pressure is K₀(V₀/V − 1). The bulk modulus is −V dP/dV = K₀V₀/V = K₀ + P, which means K₀′ = 1. At P = 0 the balance becomes K₀(V − V₀) = γE, or y = E/Q.

Student: And W4 gives k = 1 for K₀′ = 1, hence y = E/Q + (E/Q)² + … Could the terms dropped in W1 account for that?

Lecturer: No. They start at y³, so they change y from third order in E/Q onwards. Your result disagrees at second order, the order it was meant to get right.

THE FAULTY LINE

Student: Then W2 is the suspect. But replacing 1 + y by 1 is a relative change of y. Why may I not drop something that small?

Lecturer: Because the correction you kept is of the same order. In W1 the relative correction to the leading term is −(K₀′ + 1)y/2, which is also first order in y. The factor V = V₀(1 + y) multiplies the leading term K₀y and produces K₀V₀y². W2 throws this away while keeping its partner.

THE MENDED DERIVATION

Student: Is W1 itself sound? Perhaps the slip sits in the plus sign there.

Lecturer: Let us derive it. On the 0 K curve P = −dΦ/dV, so K = V d²Φ/dV², and at V₀

d²Φ/dV² = K₀/V₀.

Next, K′ = (dK/dV)/(dP/dV) = −1 − V(d³Φ/dV³)/(d²Φ/dV²). At V₀ this gives

d³Φ/dV³ = −(K₀′ + 1)K₀/V₀².

Since dΦ/dV vanishes at V₀, its Taylor series is W1. The plus sign is right there. Now expand the factor V too:

V dΦ/dV = K₀V₀(1 + y)[y − (K₀′ + 1)y²/2 + …]
= K₀V₀[y + y² − (K₀′ + 1)y²/2 + …]
= K₀V₀[y − (K₀′ − 1)y²/2 + …]

Setting this equal to γE and dropping terms from y³ onwards:

(2) Q y(1 − ky) = E, with Q = K₀V₀/γ and k = (K₀′ − 1)/2

For k > 0 and 4kE/Q ≤ 1, the root that vanishes with E is

(3) y = [1 − √(1 − 4kE/Q)]/(2k)

This is the Suzuki equation. For the test crystal k = 0, and (2) returns y = E/Q.

Student: Could I avoid the square root, and the trouble with it, by using Grüneisen's form?

Lecturer: You can avoid the root, but you still need the right k. Write (2) as y = (E/Q)/(1 − ky) and put y ≈ E/Q in the denominator:

(4) y = E/(Q − kE)

Both (3) and (4) begin with E/Q + k(E/Q)². They agree to second order in E, and a wrong k spoils both at that order.

THE SIZE OF THE ERROR

Student: The two values of k differ by 1. Does that matter for a crystal?

Lecturer: Take a model crystal of a wiring metal. Its parameters are assumed: K₀ = 140 GPa, K₀′ = 5, V₀ = 7 cm³/mol and γ = 2. Then Q = 490 kJ/mol. Consider the state with E = 20 kJ/mol, so that E/Q = 0.0408.

Correct, k = 2.00: y = 0.0448
Wrong, k = 3.00: y = 0.0476
Grüneisen's form with the correct k: y = 0.0444

The slip overstates the expansion by 6.20 %.

Student: By your series the excess should be (E/Q)², because k is too large by 1. Is it?

Lecturer: To lowest order, yes, and that gives 0.00167. The full difference of the two roots is 0.00278; the remainder comes from the higher orders in E/Q. The slope suffers more. Differentiating (3) gives dy/dE = 1/[Q√(1 − 4kE/Q)], and the wrong k makes this too large by 14.9 % at the same E.

Student: But (3) is truncated as well. Perhaps at this E the wrong k happens to land closer to the truth.

Lecturer: For that we need a full 0 K curve. Let the model crystal obey Murnaghan's equation, P = (K₀/K₀′)[(V₀/V)^K₀′ − 1], with the same K₀ and K₀′. At P = 0 the balance in (1) is then, without truncation,

(1 + y)[1 − (1 + y)^(−K₀′)]/K₀′ = E/Q.

Its numerical solution is y = 0.0444. The correct k misses it by 4.0 × 10⁻⁴, the wrong k by 0.0032.

Student: So in this model the truncation does not rescue my k. The factor V has to be expanded to the same order as dΦ/dV, and its y² turns (K₀′ + 1)/2 into (K₀′ − 1)/2.